# Langevin Sampling of Phonon Fields with a One-Vector Fermion Force: a program that tests the result

```python
"""Langevin sampling of Holstein phonon fields with a one-vector fermion force.

Result under test: for weight exp(-S), S = x.K.x/2 - kappa*sum(x) - 2 ln det M(x),
the first-order step-size bias of an average <O> is
  Euler:        (eps/2) < (Hessian S + C) : Hessian psi >
  Runge-Kutta:  (eps/4) < C : Hessian psi >   (independent force vectors)
and an additional noise compensation removes the Runge-Kutta remainder.
C is the covariance of the noisy force; psi solves -L psi = O - <O>, where
L = Laplacian - grad S . grad.  G = inverse of M, kappa = coupling * dtau.
Units: hopping = hbar = phonon mass = 1.  Two sites, two spins, half filling.
"""
import numpy as np

HOP, OMEGA, COUPLING = 1.0, 1.0, 0.8


class Dimer:
    def __init__(self, slices, dtau):
        self.slices, self.dtau = slices, dtau
        self.size = 2 * slices
        self.kappa = COUPLING * dtau
        c, s = np.cosh(HOP * dtau), np.sinh(HOP * dtau)
        self.hop = np.array([[c, s], [s, c]])
        one = np.eye(slices)
        shift = np.roll(one, 1, axis=0)
        signed = -shift
        signed[0, slices - 1] *= -1.0          # antiperiodic fermions
        self.links = np.kron(signed, self.hop)
        spring = dtau * OMEGA**2 * one + (2 * one - shift - shift.T) / dtau
        self.K = np.kron(spring, np.eye(2))

    def matrix(self, x):
        return np.eye(self.size) + self.links * np.exp(-self.kappa * x)[..., None, :]

    def action(self, x):
        sign, logdet = np.linalg.slogdet(self.matrix(x))
        assert np.all(sign > 0)
        return (0.5 * np.sum(x * (x @ self.K), axis=-1)
                - self.kappa * x.sum(axis=-1) - 2 * logdet)

    def force(self, x):
        G = np.linalg.inv(self.matrix(x))
        return x @ self.K + self.kappa * (1 - 2 * np.diagonal(G, axis1=-2, axis2=-1))

    def noisy_force(self, x, g):
        u = np.linalg.solve(self.matrix(x), g[..., None])[..., 0]
        return x @ self.K + self.kappa * (1 - 2 * g * u)

    def hessian_and_covariance(self, x):
        G = np.linalg.inv(self.matrix(x))
        GT = np.swapaxes(G, -1, -2)
        one = np.eye(self.size)
        hess = self.K - 2 * self.kappa**2 * (one - G) * GT
        cov = 4 * self.kappa**2 * (one * (G @ GT) + G * GT)
        return hess, cov


def gaussian_rule(points, dim):
    """Product rule for averages over independent standard normal variables."""
    y, w = np.polynomial.hermite_e.hermegauss(points)
    w = w / w.sum()
    grid = np.stack(np.meshgrid(*([y] * dim), indexing="ij"), -1).reshape(-1, dim)
    wgrid = np.stack(np.meshgrid(*([w] * dim), indexing="ij"), -1).reshape(-1, dim)
    return grid, wgrid.prod(axis=1)


# ---- force, Hessian and estimator covariance on an eight-component field ----
rng = np.random.default_rng(20)
path = Dimer(4, 0.5)
x0 = rng.normal(size=path.size)
step = 1e-4
shifts = step * np.eye(path.size)
fd_force = (path.action(x0 + shifts) - path.action(x0 - shifts)) / (2 * step)
err_force = np.max(np.abs(fd_force - path.force(x0)))
fd_hess = (path.force(x0 + shifts) - path.force(x0 - shifts)) / (2 * step)
hess0, cov0 = path.hessian_and_covariance(x0)
err_hess = np.max(np.abs(fd_hess - hess0))
product = np.eye(2)
for xs in x0.reshape(path.slices, 2):
    product = path.hop @ np.diag(np.exp(-path.kappa * xs)) @ product
det_block = np.linalg.det(path.matrix(x0))
det_small = np.linalg.det(np.eye(2) + product)
# Three points per variable integrate the required fourth moments exactly.
gq, wq = gaussian_rule(3, path.size)
samples = path.noisy_force(x0, gq)
mean_q = wq @ samples
dev = samples - mean_q
cov_q = (dev * wq[:, None]).T @ dev
err_mean = np.max(np.abs(mean_q - path.force(x0)))
err_cov = np.max(np.abs(cov_q - cov0))
assert err_force < 1e-6 and err_hess < 1e-6
assert abs(det_block / det_small - 1) < 1e-10 and det_block > 1
assert err_mean < 1e-9 and err_cov < 1e-9

# ---- two-component field: static averages and the equation for psi ----
small = Dimer(1, 1.0)
NB, SCALE = 14, 1.25


def hermite(y):
    """Orthonormal Hermite polynomials, first index = degree."""
    h = np.empty((NB, y.size))
    h[0], h[1] = 1.0, y
    for k in range(1, NB - 1):
        h[k + 1] = (y * h[k] - np.sqrt(k) * h[k - 1]) / np.sqrt(k + 1)
    return h


axis = np.linspace(-9, 9, 121)
grid = np.stack(np.meshgrid(axis, axis, indexing="ij"), -1).reshape(-1, 2)
S = small.action(grid)
prob = np.exp(-(S - S.min()))
prob /= prob.sum()
obs = 0.5 * np.sum(grid**2, axis=1)
exact = prob @ obs
hess, cov = small.hessian_and_covariance(grid)

degree = np.arange(NB)


def derivatives(y):
    h = hermite(y / SCALE)
    d1, d2 = np.zeros_like(h), np.zeros_like(h)
    d1[1:] = np.sqrt(degree[1:, None]) * h[:-1] / SCALE
    d2[2:] = np.sqrt((degree[2:] * (degree[2:] - 1))[:, None]) * h[:-2] / SCALE**2
    return h, d1, d2


hx, hx1, hx2 = derivatives(grid[:, 0])
hy, hy1, hy2 = derivatives(grid[:, 1])
pairs = [(j, k) for j in range(NB) for k in range(NB) if 0 < j + k <= 12]
J = np.array([p[0] for p in pairs])
Q = np.array([p[1] for p in pairs])
dx, dy = hx1[J] * hy[Q], hx[J] * hy1[Q]
stiffness = (dx * prob) @ dx.T + (dy * prob) @ dy.T
source = (hx[J] * hy[Q]) @ (prob * (obs - exact))
coef = np.linalg.solve(stiffness, source)
pxx = coef @ (hx2[J] * hy[Q])
pyy = coef @ (hx[J] * hy2[Q])
pxy = coef @ (hx1[J] * hy1[Q])


def contraction(A):
    return prob @ (A[:, 0, 0] * pxx + A[:, 1, 1] * pyy
                   + (A[:, 0, 1] + A[:, 1, 0]) * pxy)


hess_part, noise_part = 0.5 * contraction(hess), 0.5 * contraction(cov)
grad = small.force(grid)
S1 = 0.5 * np.trace(hess, axis1=1, axis2=2) - 0.25 * np.sum(grad**2, axis=1)
effective_action_part = -(prob @ ((obs - exact) * (S1 - prob @ S1)))
assert abs(effective_action_part - hess_part) < 2e-3 * abs(hess_part)

# ---- stationary averages of the update rules by quadrature, without sampling ----
# The four-point rule for g is too coarse for the quadratic bias of the compensated
# scheme: rules exact to higher moments give about twice the values printed here.
# The vanishing of its first-order bias is not affected.
nodes, _ = gaussian_rule(NB, 2)
nodes = SCALE * nodes
H0, H1 = hermite(nodes[:, 0] / SCALE), hermite(nodes[:, 1] / SCALE)
node_basis = np.einsum("ja,ka->ajk", H0, H1).reshape(len(nodes), -1)
node_obs = 0.5 * np.sum(nodes**2, axis=1)
eta, w_eta = gaussian_rule(5, 2)
gvec, w_g = gaussian_rule(4, 2)
keep = gvec[:, 0] > 0                      # the noisy force is even in g
gvec, w_g = gvec[keep], 2 * w_g[keep]


def propagate(x, eps, scheme):
    kick = np.sqrt(2 * eps) * eta
    if scheme in ("Euler, exact force", "RK2, exact force"):
        f = small.force(x)
        new = x - eps * f + kick
        if scheme.startswith("RK2"):
            new = x - 0.5 * eps * (f + small.force(new)) + kick
        return new, w_eta
    f1 = small.noisy_force(x, gvec)
    pred = x - eps * f1[None] + kick[:, None]
    if scheme == "Euler, one vector":
        return pred.reshape(-1, 2), np.outer(w_eta, w_g).ravel()
    f3 = small.noisy_force(pred[:, :, None], gvec[None, None])
    drift = 0.5 * eps * (f1[None, :, None] + f3)
    if scheme == "RK2, independent vectors":
        new = x - drift + kick[:, None, None]
        w = np.einsum("i,j,k->ijk", w_eta, w_g, w_g)
        return new.reshape(-1, 2), w.ravel()
    d = f1[:, None] - f1[None]             # axes: first vector, extra vector
    overlap = np.einsum("jkc,ic->ijk", d, kick)
    changed = kick[:, None, None] - eps / 16 * d[None] * overlap[..., None]
    new = x - drift[:, :, None] + changed[:, :, :, None]
    w = np.einsum("i,j,k,l->ijkl", w_eta, w_g, w_g, w_g)
    return new.reshape(-1, 2), w.ravel()


def stationary_bias(eps, scheme):
    T = np.empty((len(nodes), NB * NB))
    for a, x in enumerate(nodes):
        new, w = propagate(x, eps, scheme)
        T[a] = ((hermite(new[:, 0] / SCALE) * w)
                @ hermite(new[:, 1] / SCALE).T).ravel()
    A = (T - node_basis).T
    A[0] = 1.0                             # normalization replaces a null row
    rhs = np.zeros(len(nodes))
    rhs[0] = 1.0
    return np.linalg.solve(A, rhs) @ node_obs - exact


EPS = 0.06
predicted = {
    "Euler, exact force": hess_part,
    "Euler, one vector": hess_part + noise_part,
    "RK2, exact force": 0.0,
    "RK2, independent vectors": 0.5 * noise_part,
    "RK2, compensated": 0.0,
}
table = {}
for scheme, value in predicted.items():
    full, half = stationary_bias(EPS, scheme), stationary_bias(EPS / 2, scheme)
    slope = 4 * half / EPS - full / EPS     # cancels the quadratic bias
    table[scheme] = (full, half, slope, value)

# ---- actual Langevin runs on the eight-component path ----
WALKERS, BURN, MEASURE, RUN_EPS = 800, 200, 400, 0.04


def run(runge_kutta):
    chol = np.linalg.cholesky(np.linalg.inv(path.K))
    x = rng.normal(size=(WALKERS, path.size)) @ chol.T
    total = np.zeros(WALKERS)
    for n in range(BURN + MEASURE):
        f = path.noisy_force(x, rng.normal(size=x.shape))
        if n >= BURN:
            total += np.sum(x * f, axis=1) / path.size
        kick = np.sqrt(2 * RUN_EPS) * rng.normal(size=x.shape)
        new = x - RUN_EPS * f + kick
        if runge_kutta:
            f2 = path.noisy_force(new, rng.normal(size=x.shape))
            new = x - 0.5 * RUN_EPS * (f + f2) + kick
        x = new
    total /= MEASURE
    return total.mean(), total.std(ddof=1) / np.sqrt(WALKERS), x


vir_e, err_e, _ = run(False)
vir_r, err_r, ensemble = run(True)
he, ce = path.hessian_and_covariance(ensemble)
tr_h = np.trace(he, axis1=1, axis2=2).mean() / path.size
tr_c = np.trace(ce, axis1=1, axis2=2).mean() / path.size
vir_pred = 0.5 * RUN_EPS * (tr_h + tr_c)

print("Units: hopping = hbar = phonon mass = 1")
print(f"hopping {HOP:.1f}, phonon frequency {OMEGA:.1f}, coupling {COUPLING:.1f}")
print(f"four slices: dtau = {path.dtau:.2f}, kappa = {path.kappa:.2f}, fields = {path.size}")
print(f"det M, block matrix / slice product: {det_block:.8f} / {det_small:.8f}")
print(f"largest force error, finite difference: {err_force:.1e}")
print(f"largest Hessian error, finite difference: {err_hess:.1e}")
print(f"largest estimator mean error: {err_mean:.1e}")
print(f"largest estimator covariance error: {err_cov:.1e}")
print(f"one slice: dtau = {small.dtau:.2f}, kappa = {small.kappa:.2f}, fields = {small.size}")
print(f"unbiased mean-square displacement per site: {exact:.6f}")
print(f"Hessian part of Euler bias / eps: {hess_part:.5f}")
print(f"same part from effective action: {effective_action_part:.5f}")
print(f"force-noise part of Euler bias / eps: {noise_part:.5f}")
print(f"mean-square displacement bias with a four-point rule for g (halves the compensated one) at eps = {EPS:.2f} and {EPS/2:.2f}:")
for scheme, (full, half, slope, value) in table.items():
    print(f"  {scheme}: {full:+.6f}, {half:+.6f}")
    print(f"    limiting bias/eps {slope:+.5f}, predicted {value:+.5f}")
print(f"Langevin runs: eps = {RUN_EPS:.2f}, walkers = {WALKERS}")
print(f"discarded / measured steps: {BURN} / {MEASURE}")
print(f"virial ratio, Euler: {vir_e:.4f} +/- {err_e:.4f} (unbiased value 1)")
print(f"virial ratio, RK2: {vir_r:.4f} +/- {err_r:.4f}")
print(f"mean Hessian trace per field: {tr_h:.4f}")
print(f"mean force-noise variance per field: {tr_c:.4f}")
print(f"first-order virial bias, Euler prediction: {vir_pred:.4f}")
print(f"first-order virial bias, RK2 noise term: {0.25 * RUN_EPS * tr_c:.4f}")

# Extrapolation leaves a cubic-bias remainder, hence three percent of the
# complete Euler coefficient as the common absolute tolerance.
tolerance = 0.03 * abs(hess_part + noise_part)
for scheme, (_, _, slope, value) in table.items():
    assert abs(slope - value) < tolerance, (scheme, slope, value)
# The stiffest mode has eps*curvature about 0.34: quadratic bias and sampling
# error together justify a wide band around the first-order virial prediction.
assert abs(vir_e - 1 - vir_pred) < 0.35 * vir_pred
assert abs(vir_r - 1) < 0.35 * abs(vir_e - 1)
print("done: every assertion held")
```

Printed output:

```
Units: hopping = hbar = phonon mass = 1
hopping 1.0, phonon frequency 1.0, coupling 0.8
four slices: dtau = 0.50, kappa = 0.40, fields = 8
det M, block matrix / slice product: 8.76923027 / 8.76923027
largest force error, finite difference: 1.6e-11
largest Hessian error, finite difference: 1.4e-11
largest estimator mean error: 3.2e-14
largest estimator covariance error: 1.7e-14
one slice: dtau = 1.00, kappa = 0.80, fields = 2
unbiased mean-square displacement per site: 1.373022
Hessian part of Euler bias / eps: 0.47400
same part from effective action: 0.47400
force-noise part of Euler bias / eps: 1.07864
mean-square displacement bias with a four-point rule for g (halves the compensated one) at eps = 0.06 and 0.03:
  Euler, exact force: +0.029091, +0.014381
    limiting bias/eps +0.47386, predicted +0.47400
  Euler, one vector: +0.095029, +0.047043
    limiting bias/eps +1.55237, predicted +1.55264
  RK2, exact force: -0.000715, -0.000177
    limiting bias/eps +0.00014, predicted +0.00000
  RK2, independent vectors: +0.031454, +0.015957
    limiting bias/eps +0.53959, predicted +0.53932
  RK2, compensated: +0.000737, +0.000175
    limiting bias/eps -0.00061, predicted +0.00000
Langevin runs: eps = 0.04, walkers = 800
discarded / measured steps: 200 / 400
virial ratio, Euler: 1.1166 +/- 0.0040 (unbiased value 1)
virial ratio, RK2: 0.9934 +/- 0.0040
mean Hessian trace per field: 4.4331
mean force-noise variance per field: 0.7178
first-order virial bias, Euler prediction: 0.1030
first-order virial bias, RK2 noise term: 0.0072
done: every assertion held
```
